# Successive {101} twins in white tin and their angular misfit: a program that tests the result

```python
"""
Result under test: a {101} twin of white tin tilts the c axis by 2*atan(c/a).
Three successive twins in one [010] zone, each on the {101} plane not shared
with its predecessor, miss a half-turn by 180 - 6*atan(c/a) degrees.
Symbols: ratio = c/a; x, y, z = parent [100], [010], [001];
miss = 180 degrees minus the summed tilt of the c axis after three twins.
The lattice side reflects lattice vectors and measures angles directly.
"""
import itertools
import numpy as np
from scipy.optimize import brentq

Y = np.array([0.0, 1.0, 0.0])
COEFFS = np.array([v for v in itertools.product(range(-2, 3), repeat=3)
                   if any(v)])


def unit(v):
    return v / np.linalg.norm(v)


def line_angle(u, v):
    """Acute angle in degrees between two headless lines."""
    return np.degrees(np.arctan2(np.linalg.norm(np.cross(u, v)),
                                 abs(np.dot(u, v))))


def crystal_axes(primitive):
    """Find c (shortest vector) and a (shortest one normal to c and y)."""
    vectors = COEFFS @ primitive
    lengths = np.linalg.norm(vectors, axis=1)
    c_vec = vectors[np.argmin(lengths)]
    normal = (abs(vectors @ c_vec) < 1e-9) & (abs(vectors @ Y) < 1e-9)
    candidates = vectors[normal]
    a_vec = candidates[np.argmin(np.linalg.norm(candidates, axis=1))]
    return a_vec, c_vec


def twin_chain(ratio, h=1, count=3):
    """Reflect a body-centred tetragonal lattice in successive {h01} planes."""
    primitive = 0.5 * np.array([[-1, 1, ratio], [1, -1, ratio],
                                [1, 1, -ratio]])
    a_vec, c_vec = crystal_axes(primitive)
    c_lines, a_lines, normals, tilts = [c_vec], [a_vec], [], []
    for _ in range(count):
        planes = [unit(np.cross(Y, a_vec + s * h * c_vec)) for s in (1, -1)]
        if normals:
            n = max(planes, key=lambda p: line_angle(p, normals[-1]))
            shared = min(planes, key=lambda p: line_angle(p, normals[-1]))
            assert line_angle(shared, normals[-1]) < 1e-6
        else:
            n = max(planes, key=lambda p: p[0] * p[2])
        primitive = primitive - 2 * np.outer(primitive @ n, n)
        a_vec, c_vec = crystal_axes(primitive)
        if c_vec @ c_lines[-1] < 0:
            c_vec = -c_vec
        sense = np.sign(Y @ np.cross(c_lines[-1], c_vec))
        tilts.append(sense * line_angle(c_lines[-1], c_vec))
        normals.append(n)
        c_lines.append(c_vec)
        a_lines.append(a_vec)
    return np.array(tilts), c_lines, a_lines, normals


def lattice_miss(ratio):
    return 180.0 - abs(twin_chain(ratio)[0].sum())


# Inputs; material values other than the ratio are rough typical ones.
ratio = 0.546
a_nm = 0.58
expansion_a, expansion_c = 16e-6, 32e-6
t_cold, t_hot = 298.0, 398.0
stiffness_gpa, flow_stress_mpa = 50.0, 30.0

# Tilt, sum and misfit: reflected lattice against the derived formulas.
alpha = np.degrees(np.arctan(ratio))
tilts, c_lines, a_lines, normals = twin_chain(ratio)
total = abs(tilts.sum())
miss = 180.0 - total
assert np.allclose(tilts, 2 * alpha, atol=1e-7)
assert abs(miss - (180 - 6 * alpha)) < 1e-7
assert abs(line_angle(c_lines[0], c_lines[3]) - miss) < 1e-7
assert abs(tilts[0] - 57) < 0.5 and abs(miss - 8) < 0.5

# Wedges between successive twin planes, and the gap left by six of them.
wedges = [line_angle(normals[i], normals[i + 1]) for i in range(2)]
assert np.allclose(wedges, 2 * alpha, atol=1e-7)
ring_gap = 360 - 6 * wedges[0]
assert abs(ring_gap - 2 * miss) < 1e-6

# Point symmetries of the four-atom white-tin cell, up to a translation.
atoms = np.array([[0, 0, 0], [.5, .5, .5], [0, .5, .25], [.5, 0, .75]])
quarter = np.array([[0, -1, 0], [1, 0, 0], [0, 0, 1]])
half_y = np.diag([-1, 1, -1])
proper = [np.linalg.matrix_power(quarter, k) @ s
          for k in range(4) for s in (np.eye(3, dtype=int), half_y)]


def is_symmetry(operation):
    moved = atoms @ operation.T
    for target in atoms:
        shifted = moved + target - moved[0]
        gaps = shifted[:, None, :] - atoms[None, :, :]
        gaps -= np.round(gaps)
        if np.all(np.min(np.linalg.norm(gaps, axis=2), axis=1) < 1e-9):
            return True
    return False


symmetry_count = sum(is_symmetry(s * op) for op in proper for s in (1, -1))
assert symmetry_count == 16


# Operator identity and the search over all three-step {101} twin sequences.
def half_turn(axis):
    return 2 * np.outer(axis, axis) - np.eye(3)


def rotation_y(degrees):
    t = np.radians(degrees)
    return np.array([[np.cos(t), 0, np.sin(t)], [0, 1, 0],
                     [-np.sin(t), 0, np.cos(t)]])


def disorientation(rotation):
    """Smallest rotation angle after allowing for crystal symmetry."""
    best = max(np.trace(op @ rotation) for op in proper)
    return np.degrees(np.arccos(np.clip((best - 1) / 2, -1, 1)))


plane_normals = [unit(np.array(v, dtype=float)) for v in
                 [(ratio, 0, 1), (-ratio, 0, 1), (0, ratio, 1), (0, -ratio, 1)]]
turns = [half_turn(n) for n in plane_normals]
half_z = np.diag([-1, -1, 1])
assert np.allclose(turns[0], rotation_y(2 * alpha) @ half_z)
assert np.allclose(turns[0] @ turns[1], rotation_y(4 * alpha))
assert np.allclose(turns[0] @ turns[1] @ turns[0],
                   rotation_y(6 * alpha) @ half_z)
assert np.allclose(turns[0] @ turns[0], np.eye(3))
single = disorientation(turns[0])
assert abs(single - tilts[0]) < 1e-6
sequence_angles = np.array([disorientation(p @ q @ s) for p, q, s in
                            itertools.product(turns, repeat=3)])
smallest = sequence_angles.min()
smallest_count = int(np.sum(sequence_angles < smallest + 1e-5))
next_smallest = sequence_angles[sequence_angles > smallest + 1e-5].min()
assert abs(smallest - miss) < 1e-5 and smallest_count == 4

# Closing ratio and sensitivity, both measured on the reflected lattice.
closing_ratio = brentq(lattice_miss, 0.50, 0.65, xtol=1e-12)
assert abs(closing_ratio - 1 / np.sqrt(3)) < 1e-8
step = 1e-4
slope = (lattice_miss(ratio + step) - lattice_miss(ratio - step)) / (2 * step)
assert abs(slope + np.degrees(6 / (1 + ratio**2))) < 1e-3

# Contrast: the same construction on {301} planes.
tilts_301 = abs(twin_chain(ratio, h=3)[0])
assert np.allclose(tilts_301, 180 - 2 * np.degrees(np.arctan(3 * ratio)),
                   atol=1e-7)
total_301 = abs(twin_chain(ratio, h=3)[0].sum())
assert total_301 > 180

# Expansion along the board normal: heat a material line by one kelvin.
orientations = np.concatenate(([0.0], np.cumsum(abs(tilts))))
board_expansion = []
for c_line, a_line, phi in zip(c_lines, a_lines, orientations):
    board = np.array([0.0, 0.0, 1.0])
    along = np.array([board @ unit(a_line), board @ Y, board @ unit(c_line)])
    heated = along * (1 + np.array([expansion_a, expansion_a, expansion_c]))
    measured = np.linalg.norm(heated) - np.linalg.norm(along)
    formula = (expansion_a + (expansion_c - expansion_a)
               * np.cos(np.radians(phi))**2)
    assert abs(measured - formula) < 1e-9
    board_expansion.append(measured * 1e6)

# Dislocation spacing if twin 3 meets the parent on a near-(001) boundary;
# the ring of six wedges contains no such boundary.
a_first, a_last = unit(a_lines[0]), unit(a_lines[3])
if a_first @ a_last < 0:
    a_last = -a_last
c_nm = ratio * a_nm
spacing = c_nm / np.linalg.norm(a_last - a_first)
assert abs(spacing - c_nm / (2 * np.sin(np.radians(miss / 2)))) < 1e-6

# Rough size of some neglected effects. The elastic estimate uses one
# stiffness and leaves out lateral strain and the elastic anisotropy of tin.
dt = t_hot - t_cold
hot_ratio = ratio * (1 + expansion_c * dt) / (1 + expansion_a * dt)
hot_miss = lattice_miss(hot_ratio)
elastic_strain = flow_stress_mpa / (stiffness_gpa * 1000)
elastic_shift = abs(lattice_miss(ratio * (1 + elastic_strain)) - miss)
rounding_shift = abs(slope) * 0.0005
closing_strain = closing_ratio / ratio - 1
assert max(abs(hot_miss - miss), elastic_shift, rounding_shift) < 0.1 * miss
assert closing_strain > 10 * elastic_strain

print(f"c/a (input): {ratio:.3f}")
print(f"alpha, angle of (101) normal to c: {alpha:.2f} deg")
print(f"c-axis tilt of one {{101}} twin: {tilts[0]:.2f} deg")
print(f"turn of the c arrow under reflection: {180 - tilts[0]:.2f} deg")
print(f"sum of three tilts: {total:.2f} deg")
print(f"miss from 180 degrees: {miss:.2f} deg")
print(f"wedge between successive twin planes: {wedges[0]:.2f} deg")
print(f"gap left by six wedges: {ring_gap:.2f} deg")
print(f"point symmetries confirmed on atomic cell: {symmetry_count}")
print(f"three-twin sequences searched: {len(sequence_angles)}")
print(f"smallest misorientation from parent: {smallest:.2f} deg")
print(f"sequences reaching it: {smallest_count}")
print(f"next smallest misorientation: {next_smallest:.2f} deg")
print(f"c/a for exact closure: {closing_ratio:.5f}")
print(f"change of miss per 0.001 in c/a: {slope * 0.001:.3f} deg")
print(f"{{301}} twin, c-axis tilt: {tilts_301[0]:.2f} deg")
print(f"{{301}} twins, sum of three tilts: {total_301:.2f} deg")
print(f"{{301}} twins, overshoot of 180: {total_301 - 180:.2f} deg")
print(f"rough a (input): {a_nm:.2f} nm")
print(f"c from a and c/a: {c_nm:.3f} nm")
print(f"rough expansion along a (input): {expansion_a * 1e6:.0f} ppm/K")
print(f"rough expansion along c (input): {expansion_c * 1e6:.0f} ppm/K")
for index, (phi, value) in enumerate(zip(orientations, board_expansion)):
    name = "parent" if index == 0 else f"twin {index}"
    print(f"{name}: c turned {phi:.2f} deg, expansion {value:.1f} ppm/K")
print(f"dislocation spacing, twin 3 to parent: {spacing:.2f} nm")
print(f"temperatures (input): {t_cold:.0f} K and {t_hot:.0f} K")
print(f"c/a after heating: {hot_ratio:.5f}")
print(f"miss after heating: {hot_miss:.2f} deg")
print(f"change of miss on heating: {hot_miss - miss:.2f} deg")
print(f"rough stiffness (input): {stiffness_gpa:.0f} GPa")
print(f"rough flow stress (input): {flow_stress_mpa:.0f} MPa")
print(f"elastic strain at flow stress: {elastic_strain * 100:.3f} percent")
print(f"shift of miss by that strain in c/a: {elastic_shift:.2f} deg")
print(f"shift of miss by rounding c/a (0.0005): {rounding_shift:.2f} deg")
print(f"strain in c/a for closure: {closing_strain * 100:.2f} percent")
print(f"closure strain / elastic strain: {closing_strain / elastic_strain:.0f}")
print("checks complete")
```

Running it gives:

```
c/a (input): 0.546
alpha, angle of (101) normal to c: 28.63 deg
c-axis tilt of one {101} twin: 57.27 deg
turn of the c arrow under reflection: 122.73 deg
sum of three tilts: 171.81 deg
miss from 180 degrees: 8.19 deg
wedge between successive twin planes: 57.27 deg
gap left by six wedges: 16.39 deg
point symmetries confirmed on atomic cell: 16
three-twin sequences searched: 64
smallest misorientation from parent: 8.19 deg
sequences reaching it: 4
next smallest misorientation: 50.17 deg
c/a for exact closure: 0.57735
change of miss per 0.001 in c/a: -0.265 deg
{301} twin, c-axis tilt: 62.81 deg
{301} twins, sum of three tilts: 188.42 deg
{301} twins, overshoot of 180: 8.42 deg
rough a (input): 0.58 nm
c from a and c/a: 0.317 nm
rough expansion along a (input): 16 ppm/K
rough expansion along c (input): 32 ppm/K
parent: c turned 0.00 deg, expansion 32.0 ppm/K
twin 1: c turned 57.27 deg, expansion 20.7 ppm/K
twin 2: c turned 114.54 deg, expansion 18.8 ppm/K
twin 3: c turned 171.81 deg, expansion 31.7 ppm/K
dislocation spacing, twin 3 to parent: 2.22 nm
temperatures (input): 298 K and 398 K
c/a after heating: 0.54687
miss after heating: 7.96 deg
change of miss on heating: -0.23 deg
rough stiffness (input): 50 GPa
rough flow stress (input): 30 MPa
elastic strain at flow stress: 0.060 percent
shift of miss by that strain in c/a: 0.09 deg
shift of miss by rounding c/a (0.0005): 0.13 deg
strain in c/a for closure: 5.74 percent
closure strain / elastic strain: 96
checks complete
```
